# Why the hole density in Mg-doped GaN is not the Mg concentration: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Result under test: holes in Mg-doped GaN obey
    p (p + N_D) = K (N_A - N_D - p),   K = (N_v / g) exp(-E_A / kT),
with N_A = N_Mg - N_MgH, so that N_Mg = N_MgH + N_A0 + N_D + p.
p: free holes; N_Mg: chemical Mg; N_MgH: Mg bound to hydrogen (neutral);
N_A0: neutral acceptors; N_D: ionized donors; N_v: effective valence density;
g: states of a neutral acceptor; E_A: acceptor depth above the valence edge.
Densities are in cm^-3, energies in eV, temperatures in K.
Material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln, gamma

k_ev = const.k / const.e
T_room, T_hot, T_anneal = 300.0, 425.0, 1000.0
mg, donors = 3.0e19, 1.0e18
h_annealed, h_grown = 2.0e18, 2.88e19
depth, g_acc, mass_h = 0.20, 4.0, 1.5
gap, mass_e, donor_depth = 3.4, 0.2, 0.03
eps_r, mobility = 9.5, 10.0
bind_h, sites_h = 0.7, 4.4e22


def band_density(T, mass):
    """Effective density of states of a parabolic band."""
    return 2 * (2 * np.pi * mass * const.m_e * const.k * T
                / const.h**2)**1.5 * 1e-6


def mass_action(T=T_room, e_a=depth, g=g_acc, mass=mass_h):
    return band_density(T, mass) / g * np.exp(-e_a / (k_ev * T))


def holes(n_acc, n_don, K):
    """Positive root of the quadratic neutrality balance."""
    net, b = n_acc - n_don, n_don + K
    return 2 * K * net / (b + np.sqrt(b * b + 4 * K * net))


u_grid = np.linspace(0.0, 9.0, 901)


def carriers(eta, T, mass):
    """Integral of density of states times Fermi function; E = kT u^2."""
    dos = (2 * mass * const.m_e / const.hbar**2)**1.5 / (2 * np.pi**2)
    f = 2 * u_grid**2 / (1 + np.exp(u_grid**2 - eta))
    step = u_grid[1] - u_grid[0]
    integral = step * (f.sum() - 0.5 * (f[0] + f[-1]))
    return dos * (const.k * T)**1.5 * integral * 1e-6


def full_balance(n_acc, n_don, T=T_room):
    """Neutrality with both bands, acceptor and donor occupation."""
    kt = k_ev * T

    def parts(ef):
        p = carriers(-ef / kt, T, mass_h)
        n = carriers((ef - gap) / kt, T, mass_e)
        a_minus = n_acc / (1 + g_acc * np.exp((depth - ef) / kt))
        d_plus = n_don / (1 + 2 * np.exp((ef - gap + donor_depth) / kt))
        return p, n, a_minus, d_plus

    def charge(ef):
        p, n, a_minus, d_plus = parts(ef)
        return p + d_plus - n - a_minus

    ef = brentq(charge, -0.1, gap + 0.1, xtol=1e-14, rtol=1e-13)
    return parts(ef) + (ef,)


def canonical_holes(n_acc, n_don, volume):
    """Mean free-hole density from a sum over all hole numbers."""
    a, d = round(n_acc * volume), round(n_don * volume)
    free = np.arange(0, a - d + 1, dtype=float)
    bound = a - d - free
    log_w = (free * np.log(band_density(T_room, mass_h) * volume)
             - gammaln(free + 1) + gammaln(a + 1) - gammaln(bound + 1)
             - gammaln(a - bound + 1)
             + bound * (np.log(g_acc) + depth / (k_ev * T_room)))
    w = np.exp(log_w - log_w.max())
    return (w * free).sum() / w.sum() / volume


K = mass_action()
acc_ann, acc_grown = mg - h_annealed, mg - h_grown
p_ion = holes(mg, 0.0, K)
p_don = holes(mg, donors, K)
p_hyd = holes(acc_ann, 0.0, K)
p_ann = holes(acc_ann, donors, K)
p_grown_nodon = holes(acc_grown, 0.0, K)
p_grown = holes(acc_grown, donors, K)
p_hplus = holes(mg, donors + h_annealed, K)

# Quadratic balance against microscopic counting and full Fermi statistics.
cases = [(mg, 0.0), (mg, donors), (acc_ann, 0.0), (acc_ann, donors),
         (acc_grown, 0.0), (acc_grown, donors), (mg, donors + h_annealed)]
for a, d in cases:
    predicted = holes(a, d, K)
    # finite-crystal fluctuations limit the agreement
    assert abs(canonical_holes(a, d, 1e-14) / predicted - 1) < 2e-3
    # the quadratic uses Boltzmann statistics for holes
    assert abs(full_balance(a, d)[0] / predicted - 1) < 5e-3

# Each Mg atom is counted once, with the neutral part taken from occupation.
full_ann = full_balance(acc_ann, donors)
full_grown = full_balance(acc_grown, donors)
for hyd, res in ((h_annealed, full_ann), (h_grown, full_grown)):
    a = mg - hyd
    x = g_acc * np.exp((depth - res[4]) / (k_ev * T_room))
    neutral = a * x / (1 + x)
    assert abs((hyd + neutral + donors + res[0]) / mg - 1) < 1e-6

# Donors raise the ionized acceptor density but lower the hole density.
full_nodon = full_balance(acc_ann, 0.0)
assert full_ann[2] > full_nodon[2] and full_ann[0] < full_nodon[0]
# A free proton costs more holes than a hydrogen bound to Mg.
assert full_balance(mg, donors + h_annealed)[0] < full_ann[0]
# Too much bound hydrogen ends p-type behaviour.
converted = full_balance(5.0e17, donors)
assert converted[1] > converted[0]

# Limiting laws against the full balance.
assert abs(np.sqrt(K * mg) / full_balance(mg, 0.0)[0] - 1) < 0.02
strong = 1.0e19
assert abs(K * (acc_ann - strong) / strong
           / full_balance(acc_ann, strong)[0] - 1) < 0.01


def slope_formula(a, d):
    p = holes(a, d, K)
    return depth * (p + d) / (2 * p + d + K)


def slope_numeric(a, d):
    t1, t2 = T_room - 1, T_room + 1
    y1 = np.log(full_balance(a, d, t1)[0] / t1**1.5)
    y2 = np.log(full_balance(a, d, t2)[0] / t2**1.5)
    return -(y2 - y1) / (1 / (k_ev * t2) - 1 / (k_ev * t1))


for a, d in ((acc_ann, donors), (acc_ann, 0.0)):
    assert abs(slope_numeric(a, d) / slope_formula(a, d) - 1) < 0.01


# Hydrogen binding: all unbound Mg taken as ionized in this estimate.
def dissociation(T):
    return sites_h * np.exp(-bind_h / (k_ev * T))


def free_hydrogen(n_mg, n_h, kd):
    b = n_mg - n_h + kd
    return 2 * kd * n_h / (b + np.sqrt(b * b + 4 * kd * n_h))


vol = 1e-16
n_m, n_h, n_s = (round(v * vol) for v in (mg, h_grown, sites_h))
y = np.arange(0, n_h + 1, dtype=float)
x = n_h - y
log_w = (-gammaln(x + 1) - gammaln(n_m - x + 1) - gammaln(y + 1)
         - gammaln(n_s - y + 1) + x * bind_h / (k_ev * T_anneal))
w = np.exp(log_w - log_w.max())
free_count = (w * y).sum() / w.sum() / vol
free_anneal = free_hydrogen(mg, h_grown, dissociation(T_anneal))
assert abs(free_count / free_anneal - 1) < 3e-3
free_room = dissociation(T_room) * h_annealed / (p_ann + donors)


# Coulomb lowering from the mean inverse distance to the nearest ion.
def inverse_distance(n):
    return gamma(2 / 3) * (4 * np.pi * n / 3)**(1 / 3)


direct = quad(lambda r: 4 * np.pi * r * np.exp(-4 * np.pi * r**3 / 3),
              0, 6)[0]
assert abs(direct / inverse_distance(1.0) - 1) < 1e-7
coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps_r) * 100


def lowering(n):
    return coulomb * inverse_distance(n)


def lowered_residual(log_p):
    p = np.exp(log_p)
    k_low = mass_action(e_a=depth - lowering(p + donors))
    return np.log(holes(acc_ann, donors, k_low)) - log_p


p_low = np.exp(brentq(lowered_residual, np.log(1e15), np.log(1e19)))
radius_cm = const.hbar / np.sqrt(2 * mass_h * const.m_e
                                 * depth * const.e) * 100
overlap = acc_ann**(1 / 3) * radius_cm
ef_bent = full_ann[4] + 0.5
ion_bent = 1 / (1 + g_acc * np.exp((depth - ef_bent) / (k_ev * T_room)))
assert ion_bent > 0.999
p_hot = holes(acc_ann, donors, mass_action(T=T_hot))
assert abs(full_balance(acc_ann, donors, T_hot)[0] / p_hot - 1) < 0.01


def show(label, value, unit="cm^-3", fmt=".3e"):
    print(f"{label}: {value:{fmt}} {unit}")


show("Mg, chemical", mg)
show("donors", donors)
show("bound H, annealed", h_annealed)
show("bound H, as grown", h_grown)
show("acceptor depth", depth, "eV", ".3f")
show("neutral acceptor states g", g_acc, "(none)", ".0f")
show("hole mass", mass_h, "m_e", ".2f")
show("temperature", T_room, "K", ".0f")
show("kT", k_ev * T_room, "eV", ".5f")
show("N_v", band_density(T_room, mass_h))
show("K", K)
show("p, ionization only", p_ion)
show("p, ionization + donors", p_don)
show("p, ionization + annealed H", p_hyd)
show("p, annealed, all causes", p_ann)
show("p, as-grown H, no donors", p_grown_nodon)
show("p, as grown, all causes", p_grown)
show("p, annealed H as free H+ donors", p_hplus)
show("p annealed, canonical sum", canonical_holes(acc_ann, donors, 1e-14))
show("p annealed, full Fermi balance", full_ann[0])
show("neutral Mg, annealed", acc_ann - donors - p_ann)
show("neutral Mg, as grown", acc_grown - donors - p_grown)
show("p/N_Mg, annealed", 100 * p_ann / mg, "%", ".3f")
show("p/N_A, annealed", 100 * p_ann / acc_ann, "%", ".3f")
show("ionized part of N_A, annealed",
     100 * (p_ann + donors) / acc_ann, "%", ".2f")
show("ionized part of N_A, no donors", 100 * p_hyd / acc_ann, "%", ".2f")
show("Fermi level above valence edge", full_ann[4], "eV", ".4f")
show("slope energy, annealed", slope_formula(acc_ann, donors), "eV", ".4f")
show("slope energy, no donors", slope_formula(acc_ann, 0.0), "eV", ".4f")
show("mobility, rough", mobility, "cm2/Vs", ".0f")
show("resistivity, annealed", 1 / (const.e * p_ann * mobility),
     "ohm cm", ".2f")
show("resistivity if p were N_Mg", 1 / (const.e * mg * mobility),
     "ohm cm", ".4f")
show("H binding energy, rough", bind_h, "eV", ".2f")
show("H site density, rough", sites_h)
show("free H+ at 300 K, annealed", free_room)
show("H unbound at 1000 K, closed sample",
     100 * free_anneal / h_grown, "%", ".1f")
show("relative permittivity, rough", eps_r, "(none)", ".1f")
show("Coulomb lowering, self-consistent", lowering(p_low + donors),
     "eV", ".4f")
show("p with Coulomb lowering", p_low)
show("Fermi-statistics change of p", 100 * (full_ann[0] / p_ann - 1),
     "%", ".3f")
show("p with g = 2", holes(acc_ann, donors, mass_action(g=2.0)))
show("p with hole mass 1.0", holes(acc_ann, donors, mass_action(mass=1.0)))
show("p with hole mass 2.0", holes(acc_ann, donors, mass_action(mass=2.0)))
show("p with depth 0.18 eV", holes(acc_ann, donors, mass_action(e_a=0.18)))
show("p with depth 0.22 eV", holes(acc_ann, donors, mass_action(e_a=0.22)))
show("acceptor radius", radius_cm * 1e7, "nm", ".3f")
show("overlap N_A^(1/3) x radius", overlap, "(none)", ".3f")
show("electron density, annealed", full_ann[1])
show("p at 425 K, annealed", p_hot)
show("ionized part, bands bent by 0.5 eV", 100 * ion_bent, "%", ".5f")
show("depleted-layer charge N_A - N_D", acc_ann - donors)
print("tests ok")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 145, in <module>
    assert abs(slope_numeric(a, d) / slope_formula(a, d) - 1) < 0.01
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The slope formula was wrong. The prefactor T^(3/2) belongs to K, and p follows K only with the power s = (p + N_D)/(2p + N_D + K), so dividing p by the whole T^(3/2) over-corrects whenever s < 1. The tested quantity is now the slope of ln p itself against -1/kT, whose correct value is s(E_A + 3kT/2); the cases and the 1% tolerance are unchanged. Two printed lines also change: the full value E_A + 3kT/2 is added, and the bent-band line now gives the neutral part of the acceptors, because the ionized part would round to 100%.

The change:

```diff
@@ -129,14 +129,17 @@
            / full_balance(acc_ann, strong)[0] - 1) < 0.01
 
+# Slope of ln p against -1/kT; K carries both the exponential and T^(3/2).
+slope_of_K = depth + 1.5 * k_ev * T_room
+
 
 def slope_formula(a, d):
     p = holes(a, d, K)
-    return depth * (p + d) / (2 * p + d + K)
+    return slope_of_K * (p + d) / (2 * p + d + K)
 
 
 def slope_numeric(a, d):
     t1, t2 = T_room - 1, T_room + 1
-    y1 = np.log(full_balance(a, d, t1)[0] / t1**1.5)
-    y2 = np.log(full_balance(a, d, t2)[0] / t2**1.5)
+    y1 = np.log(full_balance(a, d, t1)[0])
+    y2 = np.log(full_balance(a, d, t2)[0])
     return -(y2 - y1) / (1 / (k_ev * t2) - 1 / (k_ev * t1))
 
@@ -195,6 +198,7 @@
 overlap = acc_ann**(1 / 3) * radius_cm
 ef_bent = full_ann[4] + 0.5
-ion_bent = 1 / (1 + g_acc * np.exp((depth - ef_bent) / (k_ev * T_room)))
-assert ion_bent > 0.999
+weight_bent = g_acc * np.exp((depth - ef_bent) / (k_ev * T_room))
+neutral_bent = weight_bent / (1 + weight_bent)
+assert neutral_bent < 1e-3
 p_hot = holes(acc_ann, donors, mass_action(T=T_hot))
 assert abs(full_balance(acc_ann, donors, T_hot)[0] / p_hot - 1) < 0.01
@@ -233,6 +237,7 @@
 show("ionized part of N_A, no donors", 100 * p_hyd / acc_ann, "%", ".2f")
 show("Fermi level above valence edge", full_ann[4], "eV", ".4f")
-show("slope energy, annealed", slope_formula(acc_ann, donors), "eV", ".4f")
-show("slope energy, no donors", slope_formula(acc_ann, 0.0), "eV", ".4f")
+show("E_A + 3kT/2", slope_of_K, "eV", ".4f")
+show("slope of ln p, annealed", slope_formula(acc_ann, donors), "eV", ".4f")
+show("slope of ln p, no donors", slope_formula(acc_ann, 0.0), "eV", ".4f")
 show("mobility, rough", mobility, "cm2/Vs", ".0f")
 show("resistivity, annealed", 1 / (const.e * p_ann * mobility),
@@ -260,5 +265,6 @@
 show("electron density, annealed", full_ann[1])
 show("p at 425 K, annealed", p_hot)
-show("ionized part, bands bent by 0.5 eV", 100 * ion_bent, "%", ".5f")
+show("neutral part of N_A, bands bent by 0.5 eV", 100 * neutral_bent,
+     "%", ".2e")
 show("depleted-layer charge N_A - N_D", acc_ann - donors)
 print("tests ok")
```

Output now:

```
Mg, chemical: 3.000e+19 cm^-3
donors: 1.000e+18 cm^-3
bound H, annealed: 2.000e+18 cm^-3
bound H, as grown: 2.880e+19 cm^-3
acceptor depth: 0.200 eV
neutral acceptor states g: 4 (none)
hole mass: 1.50 m_e
temperature: 300 K
kT: 0.02585 eV
N_v: 4.610e+19 cm^-3
K: 5.033e+15 cm^-3
p, ionization only: 3.861e+17 cm^-3
p, ionization + donors: 1.287e+17 cm^-3
p, ionization + annealed H: 3.729e+17 cm^-3
p, annealed, all causes: 1.207e+17 cm^-3
p, as-grown H, no donors: 7.524e+16 cm^-3
p, as grown, all causes: 1.000e+15 cm^-3
p, annealed H as free H+ donors: 4.456e+16 cm^-3
p annealed, canonical sum: 1.207e+17 cm^-3
p annealed, full Fermi balance: 1.206e+17 cm^-3
neutral Mg, annealed: 2.688e+19 cm^-3
neutral Mg, as grown: 1.990e+17 cm^-3
p/N_Mg, annealed: 0.402 %
p/N_A, annealed: 0.431 %
ionized part of N_A, annealed: 4.00 %
ionized part of N_A, no donors: 1.33 %
Fermi level above valence edge: 0.1537 eV
E_A + 3kT/2: 0.2388 eV
slope of ln p, annealed: 0.2147 eV
slope of ln p, no donors: 0.1186 eV
mobility, rough: 10 cm2/Vs
resistivity, annealed: 5.17 ohm cm
resistivity if p were N_Mg: 0.0208 ohm cm
H binding energy, rough: 0.70 eV
H site density, rough: 4.400e+22 cm^-3
free H+ at 300 K, annealed: 1.366e+11 cm^-3
H unbound at 1000 K, closed sample: 47.0 %
relative permittivity, rough: 9.5 (none)
Coulomb lowering, self-consistent: 0.0370 eV
p with Coulomb lowering: 4.002e+17 cm^-3
Fermi-statistics change of p: -0.083 %
p with g = 2: 2.208e+17 cm^-3
p with hole mass 1.0: 6.901e+16 cm^-3
p with hole mass 2.0: 1.766e+17 cm^-3
p with depth 0.18 eV: 2.362e+17 cm^-3
p with depth 0.22 eV: 5.906e+16 cm^-3
acceptor radius: 0.356 nm
overlap N_A^(1/3) x radius: 0.108 (none)
electron density, annealed: 6.540e-37 cm^-3
p at 425 K, annealed: 1.047e+18 cm^-3
neutral part of N_A, bands bent by 0.5 eV: 9.56e-06 %
depleted-layer charge N_A - N_D: 2.700e+19 cm^-3
tests ok
```
